# Choosing the perturbation size in correlated sampling of energy differences: test program

```python
"""Correlated sampling of an energy difference, tested on Gaussian models.

Claim: samples of psi^2, reweighted by w=(psi'/psi)^2, estimate E'-E by
  D = sum(w*EL')/sum(w) - mean(EL).
For nodeless Gaussians its variance is O(lambda^2)/M at fixed particle number.
The effective sample size (sum w)^2/sum(w^2) decays
exponentially with particle number when the
perturbation acts on every particle.

Model: N distinguishable particles in separate 3D wells, n=3N coordinates,
psi=exp(-a*X/2), X=sum of squared coordinates, potential k*X/2.
The perturbation sets a'=a*(1+lambda), k'=k*(1+lambda)^2.
Atomic units internally; printed energies in eV and lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(71423)
EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] / const.angstrom
omega = 2.0 / EV
eta = 0.8
a, k = eta * omega, omega**2
s = 1 / (2 * a)
c = (k - a * a) / 2


def changed(lam):
    return a * (1 + lam), k * (1 + lam)**2


def local_energy(X, n, lam):
    ap, kp = changed(lam)
    return n * ap / 2 + (kp - ap**2) * X / 2


def mean_energy(n, lam):
    ap, kp = changed(lam)
    return n * (ap / 4 + kp / (4 * ap))


def ess_fraction(n, lam):
    return (1 - (lam / (1 + lam))**2)**(n / 2)


def variance_correlated(n, lam):
    bracket = ((1 + lam)**4 / (1 + 2 * lam)**2
               + n * lam**2 * (1 + lam)**2 / (2 * (1 + 2 * lam)**2))
    return 2 * n * (c * s)**2 * (bracket / ess_fraction(n, lam) - 1)


def variance_independent(n, lam):
    return 2 * n * (c * s)**2 * (1 + (1 + lam)**2)


def sample_X(n, shape, exponent):
    X = np.zeros(shape)
    for _ in range(n):
        X += rng.normal(size=shape)**2
    return X / (2 * exponent)


def estimate(X, n, lam):
    """Difference, sampled effective size and one-run squared error bar."""
    log_w = -a * lam * X
    w = np.exp(log_w - log_w.max(axis=1, keepdims=True))
    e0, e1 = local_energy(X, n, 0), local_energy(X, n, lam)
    sum_w = w.sum(axis=1)
    mean1 = (w * e1).sum(axis=1) / sum_w
    mean0 = e0.mean(axis=1)
    v = w / w.mean(axis=1, keepdims=True)
    u = v * (e1 - mean1[:, None]) - (e0 - mean0[:, None])
    m = X.shape[1]
    return (mean1 - mean0, sum_w**2 / (w**2).sum(axis=1),
            (u**2).sum(axis=1) / (m * (m - 1)))


# Local energy against five-point differences of the many-particle function.
n4 = 12
stencil = {-2: -1.0, -1: 16.0, 0: -30.0, 1: 16.0, 2: -1.0}
for lam in (0.0, 0.2):
    ap, kp = changed(lam)
    x = rng.normal(size=n4) * np.sqrt(s)
    h = 0.02
    lap = 0.0
    for j in range(n4):
        for shift_count, coefficient in stencil.items():
            y = x.copy()
            y[j] += shift_count * h
            ratio = np.exp(-ap * (y @ y - x @ x) / 2)
            lap += coefficient * ratio / (12 * h**2)
    numerical = -lap / 2 + kp * (x @ x) / 2
    assert abs(numerical - local_energy(x @ x, n4, lam)) < 1e-8

# Radial quadrature of the defining averages.
r = np.linspace(0, 12 / np.sqrt(a), 20001)


def radial_quantities(n, lam):
    p = r**(n - 1) * np.exp(-a * r**2)
    p /= p.sum()
    X = r**2
    w = np.exp(-a * lam * X)
    v = w / (p @ w)
    e0, e1 = local_energy(X, n, 0), local_energy(X, n, lam)
    E0, E1 = p @ e0, p @ (v * e1)
    u = v * (e1 - E1) - (e0 - E0)
    return E0, E1, p @ u**2, 1 / (p @ v**2), p


for n in (3, 12, 30):
    for lam in (-0.2, 0.02, 0.2):
        E0, E1, var_u, fraction, _ = radial_quantities(n, lam)
        assert np.isclose(E0, mean_energy(n, 0), rtol=1e-8)
        assert np.isclose(E1, mean_energy(n, lam), rtol=1e-8)
        assert np.isclose(var_u, variance_correlated(n, lam), rtol=1e-6)
        assert np.isclose(fraction, ess_fraction(n, lam), rtol=1e-8)

# First-order fluctuation, with the energy derivative taken numerically.
small = 1e-3
for n in (3, 12, 30):
    E0, _, var_u, fraction, p = radial_quantities(n, small)
    X = r**2
    log_derivative = -a * X / 2
    g = 2 * (log_derivative - p @ log_derivative)
    dE = (radial_quantities(n, small)[1]
          - radial_quantities(n, -small)[1]) / (2 * small)
    dEL = (local_energy(X, n, small)
           - local_energy(X, n, -small)) / (2 * small)
    u1 = g * (local_energy(X, n, 0) - E0) + dEL - dE
    assert np.isclose(var_u / small**2, p @ u1**2, rtol=5e-3)
    assert np.isclose(p @ u1**2, 2*n*(n+2)*(c*s)**2, rtol=1e-4)
    assert np.isclose(-np.log(fraction)/small**2, p @ g**2, rtol=5e-3)

print(f"well quantum: {omega*EV:.3f} eV; exponent fraction: {eta:.2f}")
print(f"rms coordinate in psi^2: {np.sqrt(s)*ANG:.4f} angstrom")
print(f"c*s: {c*s*EV:.4f} eV")
print(f"trial energy per particle: {mean_energy(3,0)*EV:.4f} eV")
print(f"exact energy per particle: {1.5*omega*EV:.4f} eV")

# Repeated independent experiments for four particles.
M, runs = 1000, 2000
X4 = sample_X(n4, (runs, M), a)
print(f"four particles: M={M} samples per run, {runs} runs")
print("lambda | exact diff, mean D (eV)")
print("       | SD corr measured, formula; SD indep formula (meV)")
print("       | variance gain; M_eff/M")
for lam in (0.16, 0.08, 0.04, 0.02, 0.01):
    D, effective, error2 = estimate(X4, n4, lam)
    target = mean_energy(n4, lam) - mean_energy(n4, 0)
    vc, vi = variance_correlated(n4, lam), variance_independent(n4, lam)
    assert abs(D.var(ddof=1) / (vc / M) - 1) < 0.15
    assert abs(error2.mean() / (vc / M) - 1) < 0.08
    se = D.std(ddof=1) / np.sqrt(runs)
    p = r**(n4 - 1) * np.exp(-a * r**2)
    p /= p.sum()
    v = np.exp(-a * lam * r**2)
    v /= p @ v
    bias = -(p @ (v**2 * (local_energy(r**2, n4, lam)
                         - mean_energy(n4, lam)))) / M
    assert abs(D.mean() - target - bias) < 5 * se
    print(f"{lam:.2f} | {target*EV:.5f}, {D.mean()*EV:.5f}")
    print(f"     | {D.std(ddof=1)*EV*1000:.3f}, "
          f"{np.sqrt(vc/M)*EV*1000:.3f}; {np.sqrt(vi/M)*EV*1000:.3f}")
    print(f"     | {vi/vc:.2f}; {effective.mean()/M:.5f}")
    if lam == 0.02:
        D0 = D.copy()
        print(f"     | one-run error bar: {np.sqrt(error2[0])*EV*1000:.3f} meV")

# Separate runs really have the larger variance.
lam = 0.02
ap, _ = changed(lam)
Xp = sample_X(n4, (runs, M), ap)
separate = (local_energy(Xp, n4, lam).mean(axis=1)
            - local_energy(X4, n4, 0).mean(axis=1))
assert abs(separate.var(ddof=1) /
           (variance_independent(n4, lam) / M) - 1) < 0.15
print(f"separate runs, lambda=0.02: SD {separate.std(ddof=1)*EV*1000:.3f} meV")
print(f"measured variance gain: {separate.var()/D0.var():.1f}")
del X4, Xp

# Ratio bias, large enough to resolve with short runs.
lam, short_M, short_runs = 0.2, 50, 40000
Xs = sample_X(n4, (short_runs, short_M), a)
D, _, _ = estimate(Xs, n4, lam)
p = r**(n4 - 1) * np.exp(-a * r**2)
p /= p.sum()
v = np.exp(-a * lam * r**2)
v /= p @ v
predicted_bias = -(p @ (v**2 * (local_energy(r**2, n4, lam)
                              - mean_energy(n4, lam)))) / short_M
measured_bias = D.mean() - mean_energy(n4, lam) + mean_energy(n4, 0)
assert abs(measured_bias / predicted_bias - 1) < 0.25
print(f"bias, lambda={lam}, M={short_M}: measured {measured_bias*EV*1000:.2f}, "
      f"formula {predicted_bias*EV*1000:.2f} meV")
del Xs

# Metropolis walks: serial correlation leaves the quadratic law intact.
chains, steps = 2000, 600
x = rng.normal(size=(chains, n4)) * np.sqrt(s)
X = (x**2).sum(axis=1)
lams = (0.01, 0.005)
sum_e = np.zeros(chains)
sum_w = np.zeros((2, chains))
sum_we = np.zeros((2, chains))
accepted = 0
for _ in range(steps):
    trial = x + rng.normal(size=x.shape) * 0.69 * np.sqrt(s)
    XT = (trial**2).sum(axis=1)
    accept = np.log(rng.random(chains)) < -a * (XT - X)
    x[accept] = trial[accept]
    X[accept] = XT[accept]
    accepted += accept.sum()
    sum_e += local_energy(X, n4, 0)
    for j, lam in enumerate(lams):
        w = np.exp(-a * lam * X)
        sum_w[j] += w
        sum_we[j] += w * local_energy(X, n4, lam)
walk_D = sum_we / sum_w - sum_e / steps
walk_var = walk_D.var(axis=1, ddof=1)
assert abs(walk_var[0] / walk_var[1] - 4) < 0.2
inefficiency = walk_var[0] * steps / variance_correlated(n4, lams[0])
assert inefficiency > 1
print(f"Metropolis acceptance: {accepted/(chains*steps):.3f}")
print(f"variance ratio, lambda 0.01/0.005: {walk_var[0]/walk_var[1]:.3f}")
print(f"Metropolis variance / independent-sample variance: {inefficiency:.2f}")

# Decay of effective sample size with particle number.
lam, samples = 0.2, 400000
X = np.zeros(samples)
print("lambda=0.20: N | sampled M_eff/M, formula")
for N in range(1, 33):
    X += (rng.normal(size=(samples, 3))**2).sum(axis=1) * s
    if N in (1, 4, 16, 32):
        w = np.exp(-a * lam * X)
        measured = w.mean()**2 / (w**2).mean()
        expected = ess_fraction(3 * N, lam)
        assert abs(measured / expected - 1) < 0.08
        print(f"{N:3d} | {measured:.5f}, {expected:.5f}")
decay_N = -1 / np.log(ess_fraction(3, lam))
print(f"particles for a factor 1/e: {decay_N:.2f}")

# Undersampled weights: the sampled effective size is too optimistic.
# At N=128 the population value exceeds one, so this comparison can fail.
M, trials = 1000, 40
X = sample_X(384, (trials, M), a)
_, effective, _ = estimate(X, 384, lam)
population = M * ess_fraction(384, lam)
assert population > 1
assert np.median(effective) > 2 * population
print(f"N=128, M={M}: M*population fraction {population:.3f}, "
      f"median sampled M_eff {np.median(effective):.2f}")

# Collapse: most runs have no sample at or below the psi'^2 mean of X.
N, n = 256, 768
X = sample_X(n, (trials, M), a)
D, effective, _ = estimate(X, n, lam)
target = mean_energy(n, lam) - mean_energy(n, 0)
true_effective = M * ess_fraction(n, lam)
bias = D.mean() - target
assert bias > 3 * D.std(ddof=1) / np.sqrt(trials)
print(f"N={N}, M={M}: M*population fraction {true_effective:.4f}")
print(f"median sampled M_eff: {np.median(effective):.2f}")
print(f"exact difference: {target*EV:.3f} eV; mean error: {bias*EV:.3f} eV")

# Largest useful positive perturbation, compared with separate equal runs.
def crossover(n):
    f = lambda q: variance_correlated(n, q) - variance_independent(n, q)
    return brentq(f, 0.1 / np.sqrt(n), 3 / np.sqrt(n))


y = brentq(lambda q: np.exp(q) * (1 + q) - 3, 0, 1)
assert abs(crossover(30000) * np.sqrt(30000) / np.sqrt(2*y) - 1) < 0.02
print(f"crossover lambda: N=4 {crossover(12):.4f}, "
      f"N=64 {crossover(192):.4f}, N=1024 {crossover(3072):.4f}")
print(f"large-n constant: y={y:.4f}, sqrt(2y)={np.sqrt(2*y):.4f}")

# Coupled Gaussian ring: global versus one-site perturbation.
site, coupling, delta = 1.0, 0.5, 0.4
def log_loss(q):
    value = site + 2 * coupling * (1 - np.cos(q))
    return -0.5 * np.log(1 - (delta / (value + delta))**2) / (2 * np.pi)


rate = quad(log_loss, 0, 2 * np.pi)[0]
alpha = np.sqrt(site**2 + 4 * site * coupling)
local_limit = np.sqrt(1 - (delta / (alpha + delta))**2)
print(f"ring (dimensionless): site={site}, coupling={coupling}, shift={delta}")
print(f"global loss rate per site: {rate:.5f}; one-site limit: {local_limit:.5f}")
for sites in (8, 16, 32):
    eye = np.eye(sites)
    matrix = ((site + 2 * coupling) * eye
              - coupling * (np.roll(eye, 1, 0) + np.roll(eye, -1, 0)))
    factor = np.linalg.cholesky(np.linalg.inv(2 * matrix))
    x = rng.normal(size=(200000, sites)) @ factor.T
    fractions = []
    for squared in ((x**2).sum(axis=1), x[:, 0]**2):
        w = np.exp(-delta * squared)
        fractions.append(w.mean()**2 / (w**2).mean())
    assert abs(fractions[0] / np.exp(-rate * sites) - 1) < 0.05
    assert abs(fractions[1] / local_limit - 1) < 0.01
    print(f"ring N={sites}: global {fractions[0]:.5f}, one-site {fractions[1]:.5f}")

# A moved node makes both weight and energy second moments diverge.
shift = 0.1
E_shift = (0.75 + 0.5 * shift**2) / (0.5 + shift**2)
def moment_outside(cutoff, energy):
    def integrand(t):
        total = 0.0
        for x in (np.exp(t), -np.exp(t)):
            amplitude = x - shift
            residual = ((1.5 - E_shift) * x - shift * (0.5 - E_shift)
                        if energy else amplitude)
            total += amplitude**2 * residual**2 / x**2 * np.exp(-x*x)
        return total * np.exp(t)
    return quad(integrand, np.log(cutoff), np.log(8), limit=400)[0]


growth = [moment_outside(5e-8, flag) / moment_outside(1e-7, flag)
          for flag in (False, True)]
assert all(abs(value - 2) < 0.01 for value in growth)
print(f"moved node, cutoff halved: weight moment x{growth[0]:.4f}, "
      f"energy moment x{growth[1]:.4f}")
print("all good")
```

It prints:

```
well quantum: 2.000 eV; exponent fraction: 0.80
rms coordinate in psi^2: 1.5431 angstrom
c*s: 0.2250 eV
trial energy per particle: 3.0750 eV
exact energy per particle: 3.0000 eV
four particles: M=1000 samples per run, 2000 runs
lambda | exact diff, mean D (eV)
       | SD corr measured, formula; SD indep formula (meV)
       | variance gain; M_eff/M
0.16 | 1.96800, 1.96820
     | 18.585, 19.067; 53.384
     | 7.84; 0.89124
0.08 | 0.98400, 0.98411
     | 9.505, 9.822; 51.305
     | 27.28; 0.96755
0.04 | 0.49200, 0.49206
     | 4.862, 5.039; 50.291
     | 99.62; 0.99116
0.02 | 0.24600, 0.24603
     | 2.467, 2.560; 49.790
     | 378.20; 0.99770
     | one-run error bar: 2.315 meV
0.01 | 0.12300, 0.12302
     | 1.244, 1.292; 49.542
     | 1471.07; 0.99941
separate runs, lambda=0.02: SD 51.155 meV
measured variance gain: 429.8
bias, lambda=0.2, M=50: measured 10.43, formula 10.96 meV
Metropolis acceptance: 0.255
variance ratio, lambda 0.01/0.005: 3.974
Metropolis variance / independent-sample variance: 22.32
lambda=0.20: N | sampled M_eff/M, formula
  1 | 0.95855, 0.95862
  4 | 0.84460, 0.84449
 16 | 0.50950, 0.50860
 32 | 0.25841, 0.25867
particles for a factor 1/e: 23.67
N=128, M=1000: M*population fraction 4.477, median sampled M_eff 19.79
N=256, M=1000: M*population fraction 0.0200
median sampled M_eff: 6.53
exact difference: 157.440 eV; mean error: 7.762 eV
crossover lambda: N=4 0.4980, N=64 0.0893, N=1024 0.0206
large-n constant: y=0.6176, sqrt(2y)=1.1114
ring (dimensionless): site=1.0, coupling=0.5, shift=0.4
global loss rate per site: 0.01898; one-site limit: 0.98224
ring N=8: global 0.85888, one-site 0.98210
ring N=16: global 0.73774, one-site 0.98240
ring N=32: global 0.54493, one-site 0.98201
moved node, cutoff halved: weight moment x1.9995, energy moment x2.0000
all good
```
